# Drift time of a doubly charged vacancy across a thin film: a numerical check

```python
"""Drift time of a doubly charged vacancy across a film.

Result under test: t = L kB T / (q D E), with q = 2e.
D: vacancy diffusivity, E: uniform field, L: thickness, T: temperature.
The linear drift law is compared with hopping on the oxygen sites of a cubic
perovskite, and the crossing time with arrival times on a hopping chain.
Effects left out of the simple law are then sized for a SrTiO3 film.
SI units are used inside; engineering units are printed.
"""
from itertools import product
import numpy as np
from scipy.constants import e, k as kB, epsilon_0
from scipy.linalg import solve_banded

# Data of the exercise
charge = 2 * e
diffusivity = 1e-16
temperature = 300.0
thickness = 100e-9
field = 10e6

# Rough typical values for a SrTiO3 film
lattice = 0.39e-9
attempt_rate = 1e13
permittivity = 300.0
breakdown_field = 1e8
hot_temperature = 358.0
acceptor_fraction = 1e-4
binding_energy = 0.3 * e
vacancy_density = 1e24


def oxygen_hops():
    """List (start sublattice, end sublattice, z advance / lattice constant)."""
    sites = 0.5 * np.eye(3)
    hops = []
    for i, j in product(range(3), repeat=2):
        for shift in product((-1, 0, 1), repeat=3):
            step = sites[j] + np.array(shift) - sites[i]
            if abs(step @ step - 0.5) < 1e-12:
                hops.append((i, j, step[2]))
    return hops


HOPS = oxygen_hops()


def lattice_velocity(hop_rate, applied_field, temp):
    """Steady velocity from the master equation of the three sublattices."""
    generator = np.zeros((3, 3))
    advance = np.zeros(3)
    for i, j, dz in HOPS:
        rate = np.exp(charge * applied_field * dz * lattice / (2 * kB * temp))
        generator[j, i] += rate
        generator[i, i] -= rate
        advance[i] += rate * dz * lattice
    system = np.vstack([generator, np.ones(3)])
    occupation = np.linalg.lstsq(system, np.array([0, 0, 0, 1.0]), rcond=None)[0]
    return hop_rate * advance @ occupation


def arrival_moments(n_sites, peclet, holding):
    """Mean and standard deviation of arrival time, in units L^2/D.

    Start at a reflecting end, absorb at the other; holding multiplies the
    mean waiting time on each site.
    """
    bias = peclet / n_sites
    forward = n_sites**2 * np.exp(bias / 2)
    backward = n_sites**2 * np.exp(-bias / 2)
    bands = np.zeros((3, n_sites))
    bands[0, 1:] = -forward
    bands[1] = forward + backward
    bands[1, 0] = forward
    bands[2, :-1] = -backward
    mean = solve_banded((1, 1), bands, holding)
    second = solve_banded((1, 1), bands, 2 * holding * mean)
    return mean[0], np.sqrt(second[0] - mean[0]**2)


# Simple drift law
thermal_energy = kB * temperature
mobility = charge * diffusivity / thermal_energy
velocity = mobility * field
drift_time = thickness / velocity
peclet = charge * field * thickness / thermal_energy

# Hop rate from the second moment of the enumerated hops
assert len(HOPS) == 24
moment = sum(dz**2 for _, _, dz in HOPS) / 3 * lattice**2
hop_rate = diffusivity / (moment / 2)
assert np.isclose(diffusivity, 2 / 3 * lattice**2 * hop_rate, rtol=1e-12)

# Einstein relation at weak field, sinh law at the given and a strong field
weak = 1e4
assert np.isclose(lattice_velocity(hop_rate, weak, temperature) / weak,
                  mobility, rtol=1e-6)
for test_field in (field, 30 * field):
    u = charge * test_field * lattice / (4 * thermal_energy)
    assert np.isclose(lattice_velocity(hop_rate, test_field, temperature),
                      mobility * test_field * np.sinh(u) / u, rtol=1e-9)
u_given = charge * field * lattice / (4 * thermal_energy)
hopping_gain = np.sinh(u_given) / u_given - 1

# Arrival time and spread; tolerances cover the finite chain spacing
diffusion_unit = thickness**2 / diffusivity
chain_mean, chain_std = arrival_moments(4000, peclet, np.ones(4000))
mean_arrival = drift_time * (1 - (1 - np.exp(-peclet)) / peclet)
std_arrival = drift_time * np.sqrt(2 * peclet - 5) / peclet
assert np.isclose(chain_mean * diffusion_unit, mean_arrival, rtol=3e-4)
assert np.isclose(chain_std * diffusion_unit, std_arrival, rtol=3e-3)

# Temperature of use, checked with lattice velocities at both temperatures
barrier = thermal_energy * np.log(attempt_rate / hop_rate)
hot_ratio = hot_temperature / temperature * np.exp(
    barrier / kB * (1 / hot_temperature - 1 / temperature))
hot_rate = attempt_rate * np.exp(-barrier / (kB * hot_temperature))
lattice_ratio = (lattice_velocity(hop_rate, field, temperature)
                 / lattice_velocity(hot_rate, field, hot_temperature))
# The sinh correction differs slightly between the two temperatures.
assert np.isclose(hot_ratio, lattice_ratio, rtol=1e-3)

# Trapping law, checked on a chain with every eighth site a trap
n_chain, slow_factor = 512, 50.0
holding = np.ones(n_chain)
holding[4::8] = slow_factor
trapped_mean = arrival_moments(n_chain, peclet, holding)[0]
free_mean = arrival_moments(n_chain, peclet, np.ones(n_chain))[0]
assert np.isclose(trapped_mean / free_mean,
                  1 + (slow_factor - 1) / 8, rtol=5e-3)
trap_fraction = 2 * acceptor_fraction
trap_factor = 1 + trap_fraction * np.expm1(binding_energy / thermal_energy)

# Field difference left by removed vacancies, checked with Poisson's equation
field_change = (charge * vacancy_density * thickness
                / (epsilon_0 * permittivity))
n_grid = 201
spacing = thickness / (n_grid - 1)
bands = np.ones((3, n_grid - 2))
bands[1] = -2
source = np.full(n_grid - 2, charge * vacancy_density * spacing**2
                 / (epsilon_0 * permittivity))
source[0] -= field * thickness
inner = solve_banded((1, 1), bands, source)
potential = np.concatenate([[field * thickness], inner, [0.0]])
local_field = -np.gradient(potential, spacing, edge_order=2)
assert np.isclose(local_field[0] - local_field[-1], field_change, rtol=1e-6)
density_ten_percent = vacancy_density * 0.1 * field / field_change

# The rounded claim of the exercise
assert round(drift_time, 1) == 1.3

print("INPUTS")
print(f"vacancy charge: {charge / e:.0f} e")
print(f"vacancy diffusivity: {diffusivity * 1e4:.1e} cm2/s")
print(f"temperature: {temperature:.0f} K")
print(f"film thickness: {thickness * 1e9:.0f} nm")
print(f"field: {field / 1e8:.2f} MV/cm")
print(f"voltage: {field * thickness:.2f} V")
print("DRIFT")
print(f"thermal voltage kT/e: {thermal_energy / e * 1e3:.3f} mV")
print(f"mobility: {mobility * 1e4:.3e} cm2/Vs")
print(f"drift velocity: {velocity * 1e9:.2f} nm/s")
print(f"drift time: {drift_time:.4f} s")
print(f"wrong time if charge were e: {2 * drift_time:.3f} s")
print(f"diffusive time L^2/(2D): {diffusion_unit / 2:.1f} s")
print("HOPPING AND SPREAD")
print(f"lattice constant (rough): {lattice * 1e9:.2f} nm")
print(f"hop parameter u: {u_given:.4f} (no unit)")
print(f"velocity gain from sinh law: {hopping_gain * 100:.3f} %")
print(f"P = qV/kT: {peclet:.2f} (no unit)")
print(f"mean arrival time, formula: {mean_arrival:.4f} s")
print(f"mean arrival time, chain: {chain_mean * diffusion_unit:.4f} s")
print(f"spread of arrival time, formula: {std_arrival:.4f} s")
print(f"spread of arrival time, chain: {chain_std * diffusion_unit:.4f} s")
print("TEMPERATURE OF USE")
print(f"attempt frequency (rough): {attempt_rate:.1e} 1/s")
print(f"hop rate to one neighbour: {hop_rate:.1f} 1/s")
print(f"implied migration barrier: {barrier / e:.3f} eV")
print(f"hot temperature: {hot_temperature:.0f} K")
print(f"drift time when hot: {drift_time * hot_ratio * 1e3:.1f} ms")
print(f"speed-up when hot: {1 / hot_ratio:.1f} times")
print("TRAPPING")
print(f"acceptor fraction of Ti sites (rough): {acceptor_fraction:.1e}")
print(f"trap fraction of oxygen sites: {trap_fraction:.1e}")
print(f"binding energy (rough): {binding_energy / e:.2f} eV")
print(f"slow-down by traps: {trap_factor:.1f} times")
print(f"drift time with traps: {drift_time * trap_factor:.1f} s")
print("SPACE CHARGE AND BREAKDOWN")
print(f"relative permittivity (rough): {permittivity:.0f}")
print(f"vacancy density (rough): {vacancy_density * 1e-6:.1e} 1/cm3")
print(f"field difference after removal: {field_change / 1e8:.3f} MV/cm")
print(f"ratio to applied field: {field_change / field:.2f}")
print(f"density for 10 % difference: {density_ten_percent * 1e-6:.2e} 1/cm3")
print(f"breakdown field (rough): {breakdown_field / 1e8:.1f} MV/cm")
print(f"applied field / breakdown field: {field / breakdown_field:.2f}")
print("OK")
```

Printed output:

```
INPUTS
vacancy charge: 2 e
vacancy diffusivity: 1.0e-12 cm2/s
temperature: 300 K
film thickness: 100 nm
field: 0.10 MV/cm
voltage: 1.00 V
DRIFT
thermal voltage kT/e: 25.852 mV
mobility: 7.736e-11 cm2/Vs
drift velocity: 77.36 nm/s
drift time: 1.2926 s
wrong time if charge were e: 2.585 s
diffusive time L^2/(2D): 50.0 s
HOPPING AND SPREAD
lattice constant (rough): 0.39 nm
hop parameter u: 0.0754 (no unit)
velocity gain from sinh law: 0.095 %
P = qV/kT: 77.36 (no unit)
mean arrival time, formula: 1.2759 s
mean arrival time, chain: 1.2760 s
spread of arrival time, formula: 0.2044 s
spread of arrival time, chain: 0.2045 s
TEMPERATURE OF USE
attempt frequency (rough): 1.0e+13 1/s
hop rate to one neighbour: 986.2 1/s
implied migration barrier: 0.596 eV
hot temperature: 358 K
drift time when hot: 36.9 ms
speed-up when hot: 35.0 times
TRAPPING
acceptor fraction of Ti sites (rough): 1.0e-04
trap fraction of oxygen sites: 2.0e-04
binding energy (rough): 0.30 eV
slow-down by traps: 22.9 times
drift time with traps: 29.6 s
SPACE CHARGE AND BREAKDOWN
relative permittivity (rough): 300
vacancy density (rough): 1.0e+18 1/cm3
field difference after removal: 0.121 MV/cm
ratio to applied field: 1.21
density for 10 % difference: 8.29e+16 1/cm3
breakdown field (rough): 1.0 MV/cm
applied field / breakdown field: 0.10
OK
```
